# Reflection by a mass step and its momentum-dependent effective barrier, part 2

An electron in a single isotropic parabolic band meets a flat interface at $z=0$, with no electric field, scattering or disorder. It arrives from side 1 ($z<0$, effective mass $m_1$, band edge 0) and may cross to side 2 ($z>0$, mass $m_2$, band edge $V_0$, the offset). The total energy $E$ is measured from the edge on side 1, and the in-plane wavevector, of length $k$, is conserved. The BenDaniel-Duke Hamiltonian is

$$
H=-\frac{\hbar^2}{2}\,\nabla\cdot\frac{1}{m(z)}\nabla+V(z).
$$

It makes $\varphi$ and $\varphi'/m$ continuous, where $\varphi(z)$ is the normal part of the envelope function and a prime means $d/dz$. The normal wavevectors $q_i$ satisfy

$$
\frac{\hbar^2q_1^2}{2m_1}=E-\frac{\hbar^2k^2}{2m_1},\qquad
\frac{\hbar^2q_2^2}{2m_2}=E-V_0-\frac{\hbar^2k^2}{2m_2}. \tag{3}
$$

The wave is $e^{iq_1z}+r\,e^{-iq_1z}$ on side 1 and $t\,e^{iq_2z}$ on side 2. With normal velocities $v_i=\hbar q_i/m_i$, matching gives

$$
r=\frac{v_1-v_2}{v_1+v_2},\qquad t=1+r=\frac{2v_1}{v_1+v_2}. \tag{4}
$$

The reflected fraction of the current is $R=|r|^2$, and $T$ is the transmitted fraction. The normal energy on side 1 is $E_z=\hbar^2q_1^2/2m_1$. On side 2 the normal kinetic energy is $E_z-V_{\rm eff}(k)$, with the effective step

$$
V_{\rm eff}(k)=V_0+\frac{\hbar^2k^2}{2}\left(\frac1{m_2}-\frac1{m_1}\right). \tag{6}
$$

Section 7 considered other Hermitian orderings of mass and derivatives,

$$
H_\beta=-\frac{\hbar^2}{2}\,m^\alpha\frac{d}{dz}m^\beta\frac{d}{dz}m^\alpha,\qquad 2\alpha+\beta=-1,
$$

for which (4) holds with $v_i$ replaced by $m_i^\beta q_i$. BenDaniel-Duke is $\beta=-1$.

The earlier example has $m_1=0.067$ and $m_2=0.092$ electron masses, rough values for GaAs and Al$_{0.3}$Ga$_{0.7}$As, with $V_0=0$, $k=0$ and $E=50$ meV. It gives $v_2/v_1=\sqrt{0.067/0.092}=0.8534$ and $R=0.63\,\%$. Smooth grading of the mass over a width comparable with $1/q_1$ or larger weakens this reflection.

### 10. Refraction and total reflection at zero offset

Let $V_0=0$, and let $\theta_i$ be the angle between the direction of motion and the interface normal. The mass is isotropic, so the velocity is parallel to the wavevector. The total wavevector on side $i$ has length $\sqrt{2m_iE}/\hbar$, and its in-plane part is

$$
k=\frac{\sqrt{2m_1E}}{\hbar}\sin\theta_1=\frac{\sqrt{2m_2E}}{\hbar}\sin\theta_2 .
$$

Equating the two forms gives a law of refraction,

$$
\sqrt{m_1}\,\sin\theta_1=\sqrt{m_2}\,\sin\theta_2 .
$$

The heavier side plays the part of the optically denser medium. If $m_2<m_1$, no real $\theta_2$ exists once

$$
\sin^2\theta_1>\frac{m_2}{m_1}. \tag{7}
$$

This is the same condition as $V_{\rm eff}>E_z$, since for $V_0=0$

$$
V_{\rm eff}-E_z=\frac{\hbar^2k^2}{2m_2}-E
=E\left(\frac{m_1}{m_2}\sin^2\theta_1-1\right).
$$

Beyond the critical angle, $q_2^2$ is negative. The solution that stays finite at large $z$ has $q_2=i\kappa$, so that $e^{iq_2z}=e^{-\kappa z}$, with

$$
\kappa=\frac{\sqrt{2m_2(V_{\rm eff}-E_z)}}{\hbar}.
$$

The matching algebra holds for complex $q_2$ as well. Writing $\eta=\hbar\kappa/m_2$,

$$
r=\frac{v_1-i\eta}{v_1+i\eta}.
$$

Numerator and denominator are complex conjugates, so $|r|=1$. The electron is totally reflected although its total energy exceeds the band edge on both sides. It lacks normal energy, not total energy.

Total reflection needs conserved in-plane momentum. Roughness or alloy disorder can change $k$ and open channels that this model does not contain. It also needs a light region much thicker than $1/\kappa$; in a thinner layer the decaying wave reaches the far face and part of the current can tunnel through.

### 11. The angle of no reflection

Reflection vanishes when $v_1=v_2$, or $q_1^2/m_1^2=q_2^2/m_2^2$. At $V_0=0$ this reads

$$
\frac{1}{m_1^2}\left(\frac{2m_1E}{\hbar^2}-k^2\right)
=\frac{1}{m_2^2}\left(\frac{2m_2E}{\hbar^2}-k^2\right).
$$

Collect the terms in $E$ on the left and those in $k^2$ on the right:

$$
\frac{2E}{\hbar^2}\left(\frac1{m_1}-\frac1{m_2}\right)
=k^2\left(\frac1{m_1^2}-\frac1{m_2^2}\right).
$$

For unequal masses, divide by $1/m_1-1/m_2$, which leaves $k^2(1/m_1+1/m_2)$ on the right. Then

$$
k^2=\frac{2E}{\hbar^2}\frac{m_1m_2}{m_1+m_2},\qquad
\sin^2\theta_1=\frac{\hbar^2k^2}{2m_1E}=\frac{m_2}{m_1+m_2},
$$

and, since $\cos^2\theta_1=m_1/(m_1+m_2)$,

$$
\tan^2\theta_1=\frac{m_2}{m_1}. \tag{8}
$$

Such an angle exists for either direction of travel. When $m_2<m_1$ it lies below the critical angle, because $m_2/(m_1+m_2)<m_2/m_1$.

The zero reflects a change of sign. For travel from heavy to light, $v_1<v_2$ at normal incidence and $r$ is negative. As the critical angle is approached, $v_2\to0$ and $r\to+1$. In between, $r$ must pass through zero. With BenDaniel-Duke matching, the statement that a mass step reflects at zero offset thus holds at normal incidence and at oblique angles other than (8). The angle itself depends on the interface model. In the family of section 7, $v_i$ is replaced by $m_i^\beta q_i$: for $\beta=-\tfrac12$ the zero moves to normal incidence, and for $\beta=0$ it would need $q_1=q_2$, which is impossible at zero offset with unequal masses.

### 12. Worked example: from the heavy to the light side

Reverse the direction of the earlier example: $m_1=0.092$, $m_2=0.067$, $V_0=0$, $E=50$ meV. Equations (8) and (7) give

$$
\theta_{\rm zero}=\arctan\sqrt{\frac{0.067}{0.092}}=40.5^\circ,\qquad
\theta_{\rm crit}=\arcsin\sqrt{\frac{0.067}{0.092}}=58.6^\circ .
$$

At $30^\circ$ incidence the refracted angle is $35.9^\circ$. The normal velocities are $\sqrt{2E/m_i}\cos\theta_i$, so

$$
\frac{v_1}{v_2}=0.8534\times\frac{\cos30^\circ}{\cos35.87^\circ}=0.912,\qquad
R=\left(\frac{0.088}{1.912}\right)^2=0.21\,\% .
$$

The reflected fraction varies with angle as follows.

| Angle of incidence | $R$ |
|---|---|
| $0^\circ$ | 0.63 % |
| $30^\circ$ | 0.21 % |
| $50^\circ$ | 1.2 % |
| $58^\circ$ | 36 % |
| $65^\circ$ | 100 % |

At $65^\circ$ the in-plane wavevector is $k=0.315\ \mathrm{nm^{-1}}$. With $\hbar^2/2m_e=0.0381\ \mathrm{eV\,nm^2}$, where $m_e$ is the free-electron mass,

$$
V_{\rm eff}=0.0381\times0.3149^2\left(\frac1{0.067}-\frac1{0.092}\right)\mathrm{eV}=15.3\ \mathrm{meV},
$$

$$
E_z=50\cos^2 65^\circ\ \mathrm{meV}=8.9\ \mathrm{meV}.
$$

The barrier exceeds the normal energy by 6.4 meV, and the amplitude decays over $1/\kappa=9.4$ nm. A mass step that reflects well under one per cent at normal incidence thus reflects the electron completely when it arrives far enough from the normal.

**Numerical tests.** The differential operator was discretized with a spacing of 0.02 nm, without imposing any matching condition, and the complex $r$ was extracted. The cases were:

- heavy to light at 50 meV, at 0, 30, 50, 58, 59, 65 and 80 degrees;
- light to heavy at zero offset and normal incidence, at 50 and 200 meV;
- light to heavy at 300 meV with an offset of 0.25 eV, for $k=0$ and $0.20\ \mathrm{nm^{-1}}$;
- masses 0.05 and 0.20 at zero offset and normal incidence, at 100 meV.

The largest absolute difference from the formula was $8.7\times10^{-6}$.

Equation (6) was also tested on bound levels. A two-dimensional box, periodic over 12 nm along the interface, had hard walls at $z=-a$ and $z=b$, with $a=8$ nm and $b=12$ nm. The masses were 0.05 and 0.15, and the offset was 30 meV. The solutions $A\sin q_1(z+a)$ and $B\sin q_2(b-z)$ vanish at the walls. Matching at $z=0$ requires

$$
A\sin q_1a=B\sin q_2b,\qquad
A\frac{q_1}{m_1}\cos q_1a=-B\frac{q_2}{m_2}\cos q_2b,
$$

and dividing the second equation by the first gives

$$
\frac{q_1}{m_1}\cot q_1a+\frac{q_2}{m_2}\cot q_2b=0 .
$$

The eight lowest levels from this condition, with $q_2$ taken from $V_{\rm eff}(k)$, agreed with direct diagonalization on a grid of 0.1 nm in $z$ to within $3.3\times10^{-4}$ of the level energy.

### 13. With the offset restored

Return to travel from GaAs to Al$_{0.3}$Ga$_{0.7}$As, now with a rough conduction offset $V_0=0.25$ eV. At $k=0$ and $E=300$ meV,

$$
\frac{v_2}{v_1}=\sqrt{\frac{E-V_0}{E}\,\frac{m_1}{m_2}}
=\sqrt{\frac{50}{300}}\times0.8534=0.348,\qquad R=23\,\% .
$$

With the GaAs mass on both sides, and offset and energy held fixed, $R$ would be $18\,\%$. The mass step adds 5.7 percentage points here, against 0.63 at zero offset. To see why, put $L=\ln(v_1/v_2)$ and divide the numerator and denominator of $r$ by $\sqrt{v_1v_2}$:

$$
r=\frac{e^{L/2}-e^{-L/2}}{e^{L/2}+e^{-L/2}}=\tanh\frac L2,\qquad
\frac L2=\frac14\ln\frac{m_2}{m_1}+\frac14\ln\frac{E}{E-V_0}.
$$

The mass contributes 0.079 and the offset 0.448 to the same argument. They add in the argument of the amplitude, before squaring, so the small mass term is amplified by a cross term with the large offset term.

In-plane momentum now lowers the step, because side 2 is heavier. For $k=0.20\ \mathrm{nm^{-1}}$ the change is $-6.2$ meV, and $V_{\rm eff}=243.8$ meV for the chosen offset.

A thermal average gives the typical size. Let the incident GaAs electrons be nondegenerate, with in-plane energy $\varepsilon=\hbar^2k^2/2m_1$. Since $k\,dk\propto d\varepsilon$, the mean is

$$
\langle\varepsilon\rangle=\frac{\int_0^\infty\varepsilon\,e^{-\varepsilon/k_BT}d\varepsilon}{\int_0^\infty e^{-\varepsilon/k_BT}d\varepsilon}=k_BT .
$$

The change in the step is $\varepsilon(m_1/m_2-1)$. At 300 K, where $k_BT=25.9$ meV, its mean is

$$
-25.85\left(1-\frac{0.067}{0.092}\right)\mathrm{meV}=-7.0\ \mathrm{meV}.
$$

This averages over all incident electrons, not over those that cross.

### 14. Nonparabolicity and the real junction

At 300 meV above its band edge, a GaAs electron no longer has its band-edge mass. The simplest estimate couples a conduction envelope $f$ to a vector of valence envelopes $\mathbf g$ through a constant $P$:

$$
Ef=E_cf-iP\,\nabla\cdot\mathbf g,\qquad E\mathbf g=E_v\mathbf g-iP\,\nabla f .
$$

The second equation gives $\mathbf g=-iP\nabla f/(E-E_v)$. Inserted into the first, it yields

$$
-\nabla\cdot\frac{P^2}{E-E_v}\nabla f+E_cf=Ef .
$$

This has the BenDaniel-Duke form, with $\hbar^2/2m(E)=P^2/(E-E_v)$. It supplies a reason for that ordering when $P$ is the same on both sides. With gap $E_g=E_c-E_v$ and band-edge mass $m$,

$$
m(E)=m\left(1+\frac{E-E_c}{E_g}\right).
$$

A common $P$ would require the same $m/E_g$ on both sides. The rough gaps used here, 1.42 and 1.80 eV, give ratios that differ by about 8 %, so what follows is an estimate.

At 300 meV the masses become 0.081 and 0.095. The GaAs mass grows more, because the electron lies further above the edge there, and the mass contrast shrinks. The reflection at the real offset falls from $23\,\%$ to $20\,\%$, which removes about half of what the mass step had added. With these masses in equation (6), the step change at $k=0.20\ \mathrm{nm^{-1}}$ goes from $-6.2$ to $-2.7$ meV. This figure rests on a convention: it counts $\hbar^2k^2/2m_i(E)$ as the in-plane energy, so the step depends on $E$. The lowest energy allowed at a given $k$ lies above the band edge by the $\varepsilon$ that solves $\varepsilon(1+\varepsilon/E_g)=\hbar^2k^2/2m$. This is 22.4 meV in GaAs and 16.4 meV in AlGaAs, so the step between the two band edges at fixed $k$, which sets the threshold for crossing, changes only from $-6.2$ to $-6.0$ meV. The thermal mean of section 13 calls for other masses, because most thermal electrons have energies far below 300 meV and lie below the band edge of the AlGaAs side, where $m(E)$ is smaller than the band-edge mass. With both masses taken at each electron's own energy in equation (6), the mean changes from $-7.0$ to about $-4$ meV, while the mean step between the band edges at fixed $k$ stays near $-7$ meV. These figures are sensitive to the small difference in $P$: with the GaAs value on both sides, $R$ would be $18.9\,\%$ and the step change $-1.3$ meV. If $P$ does differ, its place relative to the derivatives matters too. The value of $20\,\%$ belongs to the pair $\nabla\cdot(P\mathbf g)$ and $P\nabla f$. The pair $P\,\nabla\cdot\mathbf g$ and $\nabla(Pf)$ is equally Hermitian, but it makes $Pf$ and the normal component of $\mathbf g$ continuous. Equation (4) then holds with $v_i$ replaced by $q_i/(E-E_{v,i})$, where $E_{v,i}$ is the valence edge on side $i$, and $R$ would be $17.5\,\%$, about the value without any mass step. These estimates therefore do not settle how much of the mass effect on $R$ remains. At zero offset and 50 meV the energy dependence of the masses changes $R$ only from $0.63\,\%$ to $0.60\,\%$, but the difference in $P$ matters more: with the GaAs value on both sides, $R$ would be $0.33\,\%$, and with unequal values and the second ordering $0.14\,\%$.

Set beside a real GaAs/Al$_{0.3}$Ga$_{0.7}$As junction, the masses, gaps and offset are typical rough values, while the zero offset is far from typical. Nonparabolicity is the only correction sized here for the real-offset case. The 300 meV electron also lies at about the height of the GaAs L valley, roughly 0.3 eV above the band edge. Transfer to that valley is absent from the model, and its effect on $R$ is not estimated, so the figures of 20 to 23 % are not predictions for a device. In the 50 meV example, a field of 10 kV/cm would change the potential energy by 3.4 meV over $1/q_1$, about 7 % of the electron's energy; the flat-band formulas need this fraction to be small. The numerical output follows.

## Computed results

```
hbar^2/(2 m_e) = 0.038100 eV nm^2
rough masses: GaAs 0.067, Al0.3Ga0.7As 0.092 m_e
rough gaps: GaAs 1.42, Al0.3Ga0.7As 1.8 eV
rough conduction offset = 0.25 eV; rough GaAs L valley = 0.3 eV
-- zero offset, GaAs mass to AlGaAs mass, normal incidence --
energy E = 50.0 meV
q1 = 0.2965 1/nm, q2 = 0.3475 1/nm
wavelength on side 1 = 21.19 nm
velocity ratio v2/v1 = 0.8534
r = 0.07911, R = 0.626 %, T = 99.374 %
R+T if phi' were continuous = 0.7300
R for mass ratio 2 = 2.94 %
R for mass ratio 4 = 11.11 %
R for mass ratio 10 = 26.99 %
-- zero offset, AlGaAs mass to GaAs mass, oblique, same E --
angle of no reflection = 40.48 deg
critical angle = 58.58 deg
refracted angle for 30 deg incidence = 35.87 deg
R at 0 deg = 0.626 %
R at 30 deg = 0.212 %
R at 50 deg = 1.189 %
R at 58 deg = 36.487 %
R at 65 deg = 100.000 %
at 65 deg: k = 0.3149 1/nm
at 65 deg: E_z = 8.93 meV
at 65 deg: effective barrier = 15.32 meV
at 65 deg: amplitude decay length = 9.43 nm
-- rough real offset, GaAs to AlGaAs --
E = 300 meV: R with both masses = 23.35 %
same, GaAs mass on both sides = 17.66 %
step change at k = 0.20 1/nm: -6.18 meV
effective step there = 243.82 meV
kT at 300 K = 25.85 meV
thermal mean step change, incident electrons = -7.02 meV
-- neglected effects --
two-band masses at 300 meV: 0.0812, 0.0946 m_e
R at real offset with these masses = 20.35 %
step change at k = 0.20 1/nm with them = -2.66 meV
zero-offset R at 50 meV, two-band masses = 0.598 %
zero-offset R, mass graded over 1 nm = 0.6046 %
zero-offset R, mass graded over 5 nm = 0.2428 %
zero-offset R, mass graded over 20 nm = 0.0014 %
offset cancelling the mass reflection = -18.66 meV
R with residual offset +10 meV = 1.802 %
field 10 kV/cm: potential drop over 1/q1 = 3.37 meV
E / L-valley height at the real offset = 1.00
zero-offset R for ordering beta = -1/2: 6.7e-11 %
-- checks --
largest |r(lattice) - r(formula)| = 8.7e-06
largest relative box-level difference = 3.3e-04
```
